# Why cumulative thickness errors broaden superlattice peaks and grid errors do not

## What symmetry and dimensions allow

A superlattice of period \(\Lambda\) has diffraction peaks at scattering wavevectors \(q_n=2\pi n/\Lambda\). A displacement \(u\) of an interface acts on the diffracted wave through the phase \(qu\). If positive and negative errors are equally likely, averaged intensities depend at lowest order on \(q^2\) times the variance of the error. A disorder-induced peak width, which has the dimension of inverse length, can then take the form

\[
\text{width}\;\propto\;\frac{q^2\times(\text{error variance})}{\Lambda}.
\]

Symmetry decides whether this term is present. If every interface scatters independently about a perfect grid, the averaged density still repeats with period \(\Lambda\). A periodic average gives peaks as sharp as the stack length permits, so the coefficient is zero. If each layer starts wherever the previous one ended, no grid exists. Registry fades with distance, and a finite registry length means a finite peak width.

## The model

The stack has \(N\) periods, each with a SiGe layer of mean thickness \(d_1\) and a Si layer of mean thickness \(d_2\), so \(\Lambda=d_1+d_2\). Interfaces are sharp, lie at \(z_j\) with \(j=0,\dots,2N-1\), and are embedded in Si. Scattering is weak enough for each wave to scatter once. The beam covers many columns with independent errors, each wider than the lateral coherence length, so that their intensities add.

The electron density exceeds that of Si by \(\Delta\rho\) inside each SiGe layer. One such layer contributes

\[
\Delta\rho\int_{z_{2m}}^{z_{2m+1}}e^{iqz}\,dz
=\frac{i\Delta\rho}{q}\left(e^{iqz_{2m}}-e^{iqz_{2m+1}}\right),
\]

because \(1/i=-i\) reverses the order of the two terms. The whole stack therefore has amplitude \((i\Delta\rho/q)S\), with

\[
S=\sum_{j=0}^{2N-1}(-1)^j e^{iqz_j}.
\]

For a Gaussian variable \(x\), \(\langle e^{iqx}\rangle=e^{iq\langle x\rangle-q^2\mathrm{Var}(x)/2}\). Each pair of interfaces thus contributes its ideal phase, damped according to the variance of their separation:

- **Grid disorder:** \(z_j=z_j^0+u_j\), with independent \(u_j\) of rms \(\sigma\). Any two different interfaces have separation variance \(2\sigma^2\), however far apart they are.
- **Cumulative disorder:** each layer thickness has an independent error of rms \(\tau\). Interfaces \(k\) layers apart have separation variance \(k\tau^2\).

The comparison below holds \(\tau^2=2\sigma^2\), which gives single layers the same thickness distribution in both cases. Only the correlations differ. On a grid, the thickness error is \(u_{j+1}-u_j\). Neighbouring errors share one displacement with opposite signs, so their covariance is \(-\sigma^2\) and their correlation is \(-\sigma^2/2\sigma^2=-1/2\). A layer that is too thick tends to be followed by one that is too thin. In the cumulative case this correlation is zero and nothing corrects the error.

## Grid disorder: weaker peaks, same width

Let \(D=e^{-q^2\sigma^2}\). In \(\langle|S|^2\rangle\), pairs of different interfaces carry the factor \(D\), while the \(2N\) self-terms carry 1. Writing each self-term as \(D+(1-D)\) completes the ideal sum:

\[
\langle|S|^2\rangle_{\rm grid}=D\,|S_0|^2+2N(1-D).
\]

The ideal amplitude is a geometric sum over periods, which gives

\[
|S_0|^2=4\sin^2\!\left(\frac{qd_1}{2}\right)
\frac{\sin^2(Nq\Lambda/2)}{\sin^2(q\Lambda/2)}.
\]

Near a peak the last factor is \(N^2(\sin y/y)^2\), with \(y=N\Lambda(q-q_n)/2\). It falls to half at \(y=\pm1.392\), so the full width at half maximum (FWHM) is

\[
W_0=\frac{5.57}{N\Lambda}.
\]

The sharp component keeps this shape, apart from the slight variation of \(D\) across the peak. The lost intensity reappears as a smooth background spread over all \(q\), so loss and gain need not balance around any one peak. "Same width" refers to the sharp component; the half-height width of the total can change slightly.

## Cumulative disorder: peaks that spread

Define \(\chi=e^{-q^2\tau^2/2}\), \(a=\chi e^{iqd_1}\), \(b=\chi e^{iqd_2}\) and \(p=ab\). Crossing a SiGe layer multiplies the pair average by \(a\), crossing a Si layer by \(b\), and crossing a period by \(p\). Let

\[
G_N=\sum_{m=0}^{N-1}(N-m)p^m
=\frac{N}{1-p}-\frac{p(1-p^N)}{(1-p)^2}.
\]

The pairs fall into three groups:

- Interfaces of the same kind, \(m\ge1\) periods apart, give \(2(G_N-N)\), since there are two kinds.
- Pairs starting at the lower face of a SiGe layer and ending at an upper face have opposite signs and give \(-aG_N\).
- Pairs starting at an upper face and ending at a lower face give \(-bG_{N-1}\), since one fewer Si layer lies between interfaces.

Adding the \(2N\) self-terms and the complex conjugates gives

\[
\begin{aligned}
\langle|S|^2\rangle_{\rm cum}
&=2N+2\,\mathrm{Re}\left[2(G_N-N)-aG_N-bG_{N-1}\right]\\
&=-2N+2\,\mathrm{Re}\left[(2-a)G_N-bG_{N-1}\right].
\end{aligned}
\]

For a long stack, \(G_N\) and \(G_{N-1}\) both approach \(N/(1-p)\). Putting the \(-2N\) over the same denominator then gives

\[
\langle|S|^2\rangle_{\rm cum}\simeq
2N\,\mathrm{Re}\,\frac{2-a-b-(1-ab)}{1-ab}
=2N\,\mathrm{Re}\,\frac{(1-a)(1-b)}{1-ab}.
\]

Now set \(q=q_n+\delta\) and \(g=q_n^2\tau^2\). Each period contains two layers, so \(|p|=\chi^2\simeq e^{-g}\). Its phase is \(\delta\Lambda\) up to a multiple of \(2\pi\). For small \(g\) and \(\delta\Lambda\), \(1-p\simeq g-i\delta\Lambda\). In the numerator, \(a\) and \(b\) become complex conjugates of modulus 1, and the product becomes \(F_n=4\sin^2(q_nd_1/2)\). Hence

\[
\langle|S|^2\rangle_{\rm cum}\simeq
2NF_n\frac{g}{g^2+\delta^2\Lambda^2}.
\]

This Lorentzian falls to half at \(|\delta|=g/\Lambda\). Its full width is

\[
W_{\rm cum}=\frac{2q_n^2\tau^2}{\Lambda}
=\frac{8\pi^2n^2\tau^2}{\Lambda^3},
\]

valid for \(g\ll1\) and \(Ng\gg1\), and only at strong orders, \(g^2\ll F_n\), since replacing the numerator by \(F_n\) drops terms of relative size \(g/\sqrt{F_n}\). At an extinct order, \(F_n=0\), there is no peak at all. High orders broaden most because a given position error is a larger fraction of their shorter wavelength \(2\pi/q_n\).

The peak height is \(2NF_n/g\), against \(N^2F_n\) for the ideal stack, a ratio of \(2/(Ng)\). Height times width is therefore independent of \(\tau\) at this order: the intensity spreads around the peak instead of joining a flat background.

In the opposite limit, \(Ng\ll1\), the stack ends before registry is lost and the ideal width survives. Setting \(W_{\rm cum}=W_0\) gives \(Nq_n^2\tau^2=2.78\), or a crossover order

\[
n_*=\frac{\Lambda}{2\pi\tau}\sqrt{\frac{2.78}{N}}.
\]

## How large: a Si/SiGe stack

Take 30 periods of 3 nm Si\(_{0.7}\)Ge\(_{0.3}\) and 7 nm Si, with \(\sigma=0.10\) nm and hence \(\tau=0.141\) nm. The peaks are those of small-angle X-ray reflection at wavelength 0.154 nm. The crossover order is \((10/0.889)\sqrt{2.78/30}=3.4\).

The table evaluates the finite-\(N\) formulas on a fine grid in \(q\). Widths are FWHM in nm\(^{-1}\), and heights are relative to the ideal peak of the same order.

| \(n\) | Ideal width | Grid width | Cumulative width | Grid height | Cumulative height |
|---|---|---|---|---|---|
| 1 | 0.0186 | 0.0186 | 0.0193 | 0.996 | 0.926 |
| 2 | 0.0186 | 0.0186 | 0.0217 | 0.985 | 0.747 |
| 5 | 0.0186 | 0.0186 | 0.0481 | 0.908 | 0.281 |
| 8 | 0.0186 | 0.0186 | 0.109 | 0.781 | 0.124 |

At order 8, \(q=5.03\) nm\(^{-1}\). For the grid, \(D=e^{-(5.03\times0.10)^2}=0.777\), and the background supplies the remaining 0.004 of the height. For cumulative disorder, \(g=(5.03\times0.141)^2=0.505\), so the Lorentzian width is \(2\times0.505/10=0.101\) nm\(^{-1}\) and the height ratio is \(2/(30\times0.505)=0.13\). The finite-\(N\) width is 8% larger than this estimate, mainly because the stack is short: with 200 periods and the same errors, the excess is about 1%. In scattering angle \(2\theta\), the ideal width of 0.026° becomes 0.153°.

Reordering the layers isolates the cause. In 3000 randomly generated grid stacks, the SiGe layers were shuffled among themselves, and so were the Si layers. No thickness changed, yet the averaged order-8 width rose from 0.019 to 0.068 nm\(^{-1}\).

This is less than the cumulative 0.109 nm\(^{-1}\) because shuffling preserves each stack's total thickness. Before shuffling, there are \(2(N-1)\) neighbouring SiGe–Si pairs with covariance \(-\sigma^2\). Shuffling spreads this over all \(N(N-1)\) SiGe–Si pairs, giving each \(-2\sigma^2/N=-\tau^2/N\). The separation variance over \(m\) periods is then

\[
2m\tau^2-2m^2\frac{\tau^2}{N}
=2m\tau^2\left(1-\frac mN\right),
\]

which is below the cumulative value \(2m\tau^2\). More registry survives, and the peak is narrower.

## Where the model stops

Single scattering fails at low order. For the ideal stack, with bare electron densities as the contrast, it predicts a first-order reflectivity of 1.17, which is impossible. A layer-by-layer wave calculation with refraction, multiple reflection, the free surface and a rough absorption length of 60 µm gives 0.36. Absorption accounts for much of this drop: without it the value is 0.60. At order 5 the two values are 0.0029 and 0.0023. These reflectivities are rough: tabulated dispersion corrections for Si and Ge at this wavelength lower them by 10 to 16%, to 0.99 and 0.32 at order 1 and to 0.0024 and 0.0019 at order 5.

The contrast in widths survives at order 8. With reflectivity multiplied by \(q^4\) to remove its steep fall, the full calculation gives 0.020 nm\(^{-1}\) for both the ideal and grid stacks. It gives 0.111 nm\(^{-1}\) for 1000 cumulative stacks, against 0.107 nm\(^{-1}\) from single scattering on the same stacks.

Lateral averaging matters too. If a growth error is uniform across the illuminated area, the beam sees one sequence of layers. Among 500 such cumulative stacks, the strongest feature near order 8 had a median width of 0.0195 nm\(^{-1}\), close to ideal, but its position scattered by 0.031 nm\(^{-1}\) rms. The smooth broad peak is an average over many irregular patterns. In the opposite case, columns narrower than the coherence length, amplitudes add instead of intensities. If errors accumulate from a flat first interface, the order-8 specular peak then has nearly the same width, 0.103 nm\(^{-1}\), but only 0.006 of the ideal height, so the cumulative heights in the table no longer apply.

Si/SiGe multilayers are grown for stacked transistors, with a few periods, and for proposed stacked memory, with many more. The 3 nm SiGe layers here are thin for transistor stacks, and the error sizes are chosen values. Real interfaces break the assumption of sharpness. An identical Gaussian grading of rms \(w\) at every interface multiplies all intensities by \(e^{-q^2w^2}\). For \(w=0.3\) nm, order 8 falls to 0.10 of its sharp-interface intensity, which may hide it, but the grading does not destroy registry. If every layer is wrong by plus or minus one whole monolayer (0.136 nm), the order-8 damping exponent is 9% larger than for Gaussian errors of equal rms. If only half the layers are wrong, it is 2% larger.

## What to do about it

**Measure widths at several orders.** A width independent of order points to finite thickness or limited angular resolution. A beam divergence of 0.005° contributes 0.007 nm\(^{-1}\) at order 8, over a third of the ideal width, so it must be accounted for. A spread \(\delta\Lambda\) of mean period across the beam gives \(|\delta q|=q_n\,\delta\Lambda/\Lambda\), which grows as \(n\). A spread of wavelength acts in the same way: an unresolved copper Kα doublet, split by 0.25%, widens the ideal order-8 peak from 0.0186 to 0.023 nm\(^{-1}\). Independent cumulative errors give growth as \(n^2\) well above \(n_*\), provided \(g\ll1\) still holds. The 30-period stack has no clean range of this kind: between orders 5 and 8 its width grows only as about \(n^{1.7}\).

**Estimate \(\tau\) from a high-order width.** When the Lorentzian conditions hold approximately, \(\tau\simeq\sqrt{W\Lambda/2}/q_n\). The order-8 width above gives \(\sqrt{0.109\times10/2}/5.03=0.147\) nm, 4% above the input. Use a strong order: at the weak order 7 of this stack (\(F_n=0.38\)) the same estimate is 11% high, and order 10 is extinct. Near \(n_*\) or at weak orders, fit the finite-\(N\) formula instead.

**Do not infer grid disorder from peak height alone.** Grid displacements and grading both suppress the sharp peak, through the combination \(\sigma^2+w^2\). The diffuse background can help to separate them if it can be measured.

**Control accumulated position as well as layer thickness.** If growth monitoring can resolve the total thickness, adjusting the next layer to return to the planned grid introduces the negative correlation that preserves sharp peaks. If it cannot, the independent layer error must satisfy \(\tau\lesssim\sqrt{2.78/N}/q_n\) to keep the disorder width below the finite-stack width at order \(n\). At this limit the two widths are equal and the averaged peak is already about 1.6 times as wide as the ideal one, so a nearly ideal peak needs a smaller \(\tau\).
